# Thermal Width of Band-to-Band Emission in Energy and Wavelength

## Problem

Electrons and holes recombine radiatively in a bulk semiconductor with a direct gap $E_g$. Both bands are isotropic and parabolic, with effective masses $m_e$ and $m_h$. The carriers have reached thermal equilibrium within each band at temperature $T$, and both gases are nondegenerate: every band state has a small probability of holding a carrier. Recombination conserves crystal momentum, the photon's own momentum is neglected, and the optical matrix element is constant. The attraction between electrons and holes (and with it excitons), band tails, lifetime broadening and reabsorption are left out.

1. Find the shape of the emission spectrum $S(E)$, the number of photons emitted per unit time, volume and photon energy $E$. Factors that vary slowly across the line, such as low powers of $E$, may be treated as constant at first.
2. Find the energy of its maximum and its full width at half maximum.
3. Convert the width to wavelength for two emitters at 300 K whose spectra $S(E)$ peak at photon energies corresponding to 870 nm and 1550 nm.

Energies are given in eV or meV and wavelengths in nm. The thermal energy is $k_BT$, written kT in the numerical output, while $k$ alone denotes a wavevector.

## First estimate by scaling

A photon carries away the gap energy plus the kinetic energies of the electron and the hole. In a nondegenerate gas these kinetic energies are of order $k_BT$, so the emission should occupy a band of roughly that width just above the gap:
$$\Delta E\sim k_BT .$$

Since $\lambda=hc/E$, a small energy interval corresponds to a wavelength interval of size
$$|\Delta\lambda|\approx\left|\frac{d\lambda}{dE}\right|\Delta E=\frac{hc}{E^2}\Delta E=\frac{\lambda^2}{hc}\Delta E .$$

At 300 K, $k_BT=0.025852$ eV, and $hc=1239.842$ eV nm. The estimates are
$$\frac{870^2\times0.025852}{1239.842}\approx15.8\ \text{nm},\qquad
\frac{1550^2\times0.025852}{1239.842}\approx50.1\ \text{nm}.$$

Scaling supplies the dependence on $T$ and $\lambda$, but not the numerical factor multiplying $k_BT$. That requires the line shape.

## Exact solution for the model

### The spectrum

Let $E_c$ and $E_v$ be the band edges, with $E_g=E_c-E_v$. Momentum conservation means that an electron at wavevector $k$ recombines with a hole in the valence state at the same $k$. Their kinetic energies are
$$\varepsilon_e=\frac{\hbar^2k^2}{2m_e},\qquad \varepsilon_h=\frac{\hbar^2k^2}{2m_h}.$$
The photon energy is therefore
$$E=E_g+\varepsilon_e+\varepsilon_h=E_g+\frac{\hbar^2k^2}{2\mu},\qquad \frac1\mu=\frac1{m_e}+\frac1{m_h}.$$

Write $\varepsilon=E-E_g$. Including two spin states, the number of $k$ states per volume in a spherical shell is
$$\frac{2\cdot4\pi k^2\,dk}{(2\pi)^3}=\frac{k^2\,dk}{\pi^2}.$$
From $k=\sqrt{2\mu\varepsilon}/\hbar$ it follows that $dk=\sqrt{\mu/(2\varepsilon)}\,d\varepsilon/\hbar$, and so
$$\frac{k^2\,dk}{\pi^2}=\frac{1}{\pi^2}\,\frac{2\mu\varepsilon}{\hbar^2}\,\frac1\hbar\sqrt{\frac{\mu}{2\varepsilon}}\,d\varepsilon
=\frac{\sqrt2\,\mu^{3/2}}{\pi^2\hbar^3}\sqrt{\varepsilon}\,d\varepsilon .$$
The square root comes from the growth of the shell area with $k$.

Emission also needs an electron in the upper state and a hole in the lower one. Let $F_c$ and $F_v$ be the quasi-Fermi levels of the two bands. When they lie several $k_BT$ inside the gap, the 1 in each Fermi denominator can be dropped:
$$f_e\approx e^{-(E_c+\varepsilon_e-F_c)/k_BT},\qquad
f_h\approx e^{-(F_v-E_v+\varepsilon_h)/k_BT}.$$
In the product the exponents add. Because $E_c-E_v+\varepsilon_e+\varepsilon_h=E$,
$$f_ef_h\approx e^{(F_c-F_v)/k_BT}\,e^{-E/k_BT}.$$
The first factor sets the brightness and does not depend on $E$. The masses have also left the exponent: they decide how the kinetic energy is shared, but only its sum enters. With all constants collected in $C$,
$$S(E)=C\sqrt{E-E_g}\,e^{-E/k_BT}\quad(E>E_g),$$
and $S=0$ below the gap.

This shape was compared with a direct sum over a three-dimensional grid of $k$ points, using full Fermi occupations, masses of 0.1 and 0.5 electron masses, and both quasi-Fermi levels $6k_BT$ inside the gap. With 160 points per axis, the largest deviation in any energy bin was 0.44 percent of the largest bin. Most of this is grid noise: it falls from 1.7 percent at 100 points to 0.23 percent at 200, while the Fermi occupations themselves account for about 0.12 percent.

### The maximum

Set $x=(E-E_g)/k_BT$. Apart from a constant factor, the spectrum is $s(x)=\sqrt{x}\,e^{-x}$. The logarithm has its maximum at the same place, and
$$\frac{d\ln s}{dx}=\frac{1}{2x}-1 .$$
This is positive for $x<1/2$ and negative for $x>1/2$, so there is one maximum, at $x=1/2$:
$$E_p=E_g+\tfrac12k_BT .$$
At 300 K it lies 12.9 meV above the gap. At the gap itself the emission vanishes because the number of available states goes to zero.

### The half-maximum points

The peak value is $s(1/2)=e^{-1/2}/\sqrt2$. The half-maximum points satisfy
$$\sqrt{x}\,e^{-x}=\frac{e^{-1/2}}{2\sqrt2}.$$
Both sides are positive, so squaring introduces no false solutions:
$$x\,e^{-2x}=\frac{1}{8e}.$$
Multiplication by $-2$ gives
$$(-2x)\,e^{-2x}=-\frac{1}{4e}.$$

The Lambert function $W(y)$ is defined by $We^W=y$. For $-1/e<y<0$ it has two real values, $W_0$ between $-1$ and 0 and $W_{-1}$ below $-1$. Here $W=-2x$, hence
$$x_1=-\tfrac12W_0\!\left(-\frac1{4e}\right)=0.0509,\qquad
x_2=-\tfrac12W_{-1}\!\left(-\frac1{4e}\right)=1.8463 .$$

The roots can also be found on a pocket calculator. For $x_1$, repeat $x\to e^{2x}/(8e)$ starting from zero. For $x_2$, take the logarithm of the squared equation and repeat $x\to\frac12\ln(8ex)$ starting from 2. At a root the slopes of these two maps are $2x_1$ and $1/(2x_2)$, both smaller than 1, so the iterations converge.

The full width is
$$\Delta E=(x_2-x_1)k_BT=1.795\,k_BT\approx1.8\,k_BT .$$
At 300 K this is $1.7954\times25.852\ \text{meV}=46.4$ meV.

The line is skewed. Its lower half-maximum point is $0.449k_BT$ below the peak and its upper one $1.346k_BT$ above it, about three times as far. The state count cuts the line off steeply at the gap, while the Boltzmann factor gives it a long high-energy tail.

### Conversion to wavelength

Let $E_1$ and $E_2$ be the lower and upper half-maximum energies. Mapping each to its wavelength gives
$$\Delta\lambda=\frac{hc}{E_1}-\frac{hc}{E_2}=\frac{hc\,\Delta E}{E_1E_2}.$$
For a narrow line $E_1E_2\approx E_p^2$, and with $\lambda_p=hc/E_p$,
$$\Delta\lambda\approx\frac{\lambda_p^2}{hc}\,1.795\,k_BT .$$

For the 870 nm emitter, $E_p=1239.842/870=1.4251$ eV and $E_g=1.4251-0.0129=1.4122$ eV. The short formula gives
$$\Delta\lambda\approx\frac{870^2\times0.04641}{1239.842}\approx28.3\ \text{nm}.$$
The half-maximum energies, 1.4135 and 1.4599 eV, correspond to 877.15 and 849.26 nm, so the mapped width is 27.9 nm.

For the 1550 nm emitter, $E_p=0.7999$ eV and $E_g=0.7870$ eV. The short formula gives
$$\Delta\lambda\approx\frac{1550^2\times0.04641}{1239.842}\approx89.9\ \text{nm}.$$
The half-maximum points lie at 1572.83 and 1485.37 nm, a mapped width of 87.5 nm.

The small excess of the short formula follows from the skewness. With $t=k_BT/E_p$,
$$\frac{E_1E_2}{E_p^2}=(1-0.449t)(1+1.346t)\approx1+0.897t .$$
For $t=0.0181$ and $0.0323$ the predicted excess is 1.6 and 2.9 percent of the mapped width. The computed widths give 1.6 and 2.8 percent.

## Comparison of the estimate with the solution

| Emitter | Scaling estimate | Short formula | Mapped width |
|---|---:|---:|---:|
| 870 nm | 15.8 nm | 28.3 nm | 27.9 nm |
| 1550 nm | 50.1 nm | 89.9 nm | 87.5 nm |

The estimate is too small by the factor 1.795 relative to the short formula, for both emitters. Its scaling is right: the two short-formula widths have the ratio $(1550/870)^2\approx3.17$, and the mapped widths have nearly the same ratio, 3.14, although the energy widths are equal. The longer-wavelength line is broader in nanometres for two reasons, since $\Delta\lambda\approx\lambda_p\,\Delta E/E_p$: the same energy interval is a larger fraction of a smaller photon energy, and this fraction multiplies a longer wavelength.

The missing factor depends on the state count. In an ideal two-dimensional layer with one subband in each band, the number of states is proportional to $k\,dk=\mu\,d\varepsilon/\hbar^2$, which is constant in energy. The spectrum is then $e^{-x}$ above a sharp edge. It peaks at the edge and falls to half at $x=\ln2$, so its width is about $0.69k_BT$. The scale $k_BT$ is common to both cases, but the factor 1.8 belongs to the three-dimensional square root.

## What the slow factors change

With a constant momentum matrix element, the emission rate contains one further power of $E$: the density of photon modes grows as $E^2$, while the squared vector potential per mode falls as $1/E$ (the refractive index is taken as constant). A spectrum recorded per unit wavelength gains two more powers, because
$$S_\lambda=S(E)\left|\frac{dE}{d\lambda}\right|=S(E)\,\frac{E^2}{hc}.$$

To see the effect of a factor $E^n$, expand its logarithm near the peak:
$$n\ln E\approx n\ln E_p+\frac{n(E-E_p)}{E_p}.$$
The term linear in $E$ combines with $-E/k_BT$, so the line keeps its form with a slightly higher effective temperature $T'$:
$$\frac1{k_BT'}=\frac1{k_BT}-\frac n{E_p},\qquad k_BT'=\frac{k_BT}{1-nt}.$$
Peak offset and width both grow by $1/(1-nt)$. For $n=3$ at 1550 nm the predicted width is $1.795k_BT/(1-0.097)=1.99k_BT$; the computed value is $1.98k_BT$. At 870 nm the computed width is $1.90k_BT$. The rule of $1.8k_BT$ is thus low by about 9 and 5 percent of these widths.

The Jacobian alone, $n=2$, gives widths of 28.9 and 93.0 nm when the half maximum is taken on the per-wavelength curve. Its peaks move to 869.7 and 1548.3 nm. With the further power of $E$ from the emission rate, $n=3$, the widths become 29.4 and 96.0 nm. A quoted width should therefore say which spectrum was used.

## Where the result fails

If the electron quasi-Fermi level lies a few $k_BT$ inside the conduction band, low-lying electron states are nearly full and $f_e$ no longer falls exponentially there. With the level $3k_BT$ above the band edge, the holes still nondegenerate and the masses used above, the computed peak lies $1.65k_BT$ above the gap and the width is $3.90k_BT$. The masses now matter, because they decide how the kinetic energy is shared. The holes carry only the fraction $\mu/m_h=1/6$ of it, so the hole factor falls slowly, as $e^{-x/6}$. The electrons carry the other $5/6$, and their occupation drops through one half at $x=3/(5/6)=3.6$. The upper half-maximum point lies at $x=4.09$. Between the peak and this point the electron occupation supplies about two thirds of the logarithmic fall and the hole factor about one third; without the hole factor the point would lie at $x=4.9$.

The low-energy side is also sensitive to the band edge. Its half-maximum point lies only $0.0509k_BT$, or 1.3 meV at 300 K, above the gap. Band tails or lifetime broadening of this size or larger smear the sharp onset and add emission below the gap, even when the carriers are nondegenerate.

Real conduction bands are not exactly parabolic. If the electron energy obeys $\varepsilon_e(1+\alpha\varepsilon_e)=\hbar^2k^2/2m_e$ with $\alpha$ of about 0.6 to 1.2 eV$^{-1}$, the line at 300 K widens by about 3 to 6 percent, as much as the slow factors above.

The attraction between electrons and holes, left out of the model, matters too. Even when a pair is not bound, the attraction makes it more likely that the two particles meet, most strongly when their relative motion is slow. This enhances the emission just above the gap. Without screening, the continuum is multiplied by $z/(1-e^{-z})$ with $z=2\pi\sqrt{R/\varepsilon}$, where $R$ is the exciton binding energy. This cancels the square-root onset. For $R$ of 3 to 5 meV, typical of GaAs-like and InGaAs-like emitters, the continuum at 300 K peaks at the gap and is only about $0.75$ to $0.8k_BT$ wide. Nondegenerate carriers screen weakly: with static Debye screening at total densities from $10^{15}$ to $5\times10^{17}$ cm$^{-3}$ the continuum width stays between about $0.7$ and $1.2k_BT$, before bound excitons and broadening are added. The widths found above for 870 and 1550 nm are therefore values of the free-carrier model, not predictions for real emitters at these wavelengths.

## Numbers as computed

```
Temperature: 300 K
Thermal energy kT: 25.852 meV
h c: 1239.842 eV nm
Lower half-maximum point (E-Eg)/kT: 0.05091
Upper half-maximum point (E-Eg)/kT: 1.84632
Width factor w: 1.79540
Peak offset kT/2: 12.926 meV
Energy width w kT: 46.41 meV
Model electron mass: 0.1 electron masses
Model hole mass: 0.5 electron masses
k-sum deviation / largest bin: 0.44 percent
--- Emitter with energy-spectrum peak at 870 nm
Peak photon energy: 1.4251 eV
Gap: 1.4122 eV
Lower half-maximum energy: 1.4135 eV
Upper half-maximum energy: 1.4599 eV
Short-wavelength half point: 849.26 nm
Long-wavelength half point: 877.15 nm
Width, short formula: 28.34 nm
Width, exact mapping: 27.89 nm
Per-wavelength spectrum, peak: 869.70 nm
Per-wavelength spectrum, width: 28.89 nm
kT / peak photon energy: 0.0181
Factor E^1: peak offset 0.5092 kT, width 1.8281 kT
Factor E^2: peak offset 0.5188 kT, width 1.8621 kT
Factor E^3: peak offset 0.5288 kT, width 1.8972 kT
--- Emitter with energy-spectrum peak at 1550 nm
Peak photon energy: 0.7999 eV
Gap: 0.7870 eV
Lower half-maximum energy: 0.7883 eV
Upper half-maximum energy: 0.8347 eV
Short-wavelength half point: 1485.37 nm
Long-wavelength half point: 1572.83 nm
Width, short formula: 89.94 nm
Width, exact mapping: 87.46 nm
Per-wavelength spectrum, peak: 1548.27 nm
Per-wavelength spectrum, width: 92.98 nm
kT / peak photon energy: 0.0323
Factor E^1: peak offset 0.5167 kT, width 1.8539 kT
Factor E^2: peak offset 0.5345 kT, width 1.9162 kT
Factor E^3: peak offset 0.5536 kT, width 1.9827 kT
--- Fermi occupations, hole level fixed outside its band
Electron level -6 kT from band edge: peak offset 0.501 kT, width 1.797 kT
Electron level +3 kT from band edge: peak offset 1.648 kT, width 3.896 kT
Hole level: 6 kT inside the gap
```
